# Magnetic Bit Retention in Solder Reflow: Barrier Estimate and First Correction: test program

```python
"""Magnetic bit retention during solder reflow.

Result under test: a bit that leaves either of its two states at the rate
k = f0*exp(-Delta), Delta = barrier/(k_B*T), has an error probability below P
after a time t if Delta > ln(f0*t/P), about 39 for f0 = 1 GHz, t = 90 s,
P = 1e-6. The barrier and T are those at the reflow temperature.
Also sized: prefactor of a uniaxial moment, stray field, spread of barriers,
temperature ramps, falling barrier on heating, and tunnelling.
Symbols: z = cosine of the angle to the easy axis, B_K = anisotropy field,
alpha = damping, gamma = gyromagnetic ratio, h = stray field / B_K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, eigh
from scipy.optimize import brentq
from scipy.special import dawsn

kB_eV = const.k / const.e
gamma = const.physical_constants["electron gyromag. ratio"][0]

# Inputs; the device parameters are rough typical values.
f0, hold, P = 1e9, 90.0, 1e-6
T = const.convert_temperature(260.0, "Celsius", "Kelvin")
T_room = 300.0
B_K, alpha, B_stray = 0.3, 0.01, 0.010
spread, wide_spread = 0.05, 0.10
ramp, T_curie, hot = 1.0, 1100.0, 5.0
h = B_stray / B_K

# ---- Required barrier from the two-state rate equation ----
delta = np.log(f0 * hold / P)


def master_error(barrier, time):
    k = f0 * np.exp(-barrier)
    rates = np.array([[-k, k], [k, -k]])
    return (expm(rates * time) @ np.array([1.0, 0.0]))[1]


delta_master = brentq(lambda b: master_error(b, hold) / P - 1, 30, 50,
                      xtol=1e-11)
assert abs(delta - delta_master) < 1e-5
for barrier in (24.0, 26.0, 30.0):
    formula = -np.expm1(-2 * f0 * hold * np.exp(-barrier)) / 2
    assert abs(master_error(barrier, hold) / formula - 1) < 1e-8
E = delta * kB_eV * T

ten_years = 10 * const.Julian_year
T_85 = const.convert_temperature(85.0, "Celsius", "Kelvin")
delta_10y = np.log(f0 * ten_years / P)
E_10y = delta_10y * kB_eV * T_85
assert E_10y < E

# ---- Drift of z from the damped precession equation ----
drift_rate = alpha * gamma * B_K / (1 + alpha**2)
for z in (-0.7, 0.2, 0.9):
    m = np.array([np.sqrt(1 - z * z), 0.0, z])
    field = np.array([0.0, 0.0, B_K * z])
    cross = np.array([[0, -m[2], m[1]], [m[2], 0, -m[0]], [-m[1], m[0], 0]])
    mdot = np.linalg.solve(np.eye(3) - alpha * cross,
                           -gamma * np.cross(m, field))
    assert abs(mdot[2] / (drift_rate * z * (1 - z * z)) - 1) < 1e-9

# ---- Thermal escape of a uniaxial moment ----
nodes, weights = np.polynomial.legendre.leggauss(400)


def top_time(barrier):
    """Mean time from z=1 to z=0, times the diffusion constant."""
    z = (nodes + 1) / 2
    root = np.sqrt(barrier)

    def inner(y):
        return np.exp(barrier * y * y) * dawsn(root * y) / root

    value = np.exp(-barrier * z * z) * (inner(1.0) - inner(z)) / (1 - z * z)
    return np.sum(weights * value) / 2


def slowest_rate(barrier, size=24):
    """Slowest odd decay rate of the diffusion operator, over D."""
    weight = weights * np.exp(barrier * (nodes**2 - 1))
    polys = [np.polynomial.Legendre.basis(2 * n + 1) for n in range(size)]
    value = np.array([p(nodes) for p in polys])
    slope = np.array([p.deriv()(nodes) for p in polys])
    stiffness = (slope * weight * (1 - nodes**2)) @ slope.T
    overlap = (value * weight) @ value.T
    return eigh(stiffness, overlap, eigvals_only=True)[0]


# The populations relax at twice the one-way escape rate 1/(2*top_time).
for barrier in (8.0, 10.0):
    assert abs(slowest_rate(barrier) * top_time(barrier) - 1) < 0.01


def prefactor(barrier):
    diffusion = drift_rate / (2 * barrier)
    return diffusion * np.exp(barrier) / (2 * top_time(barrier))


f_high = drift_rate * np.sqrt(delta / np.pi)
f_moment = prefactor(delta)
assert abs(f_moment / f_high - 1) < 0.05

# ---- Stray field: barrier seen from the disfavoured state z=-1 ----
zgrid = np.linspace(-1, 1, 200001)
energy = 1 - zgrid**2 - 2 * h * zgrid
field_factor = energy.max() - energy[0]
assert abs(field_factor - (1 - h)**2) < 1e-8
delta_field = delta / field_factor

# ---- Spread of barriers across the array ----
x = np.linspace(-9, 9, 3601)
gauss = np.exp(-x * x / 2)
gauss /= gauss.sum()


def mean_error(barrier, rate, time, width, factor):
    local = barrier * (1 + width * x) * factor
    return np.sum(gauss * -np.expm1(-2 * rate * time * np.exp(-local)) / 2)


def required(rate, time, width, factor):
    return brentq(lambda b: np.log(mean_error(b, rate, time, width, factor)
                                   / P), 30, 95)


delta_spread = required(f0, hold, spread, 1.0)
delta_wide = required(f0, hold, wide_spread, 1.0)
spread_formula = (1 - np.sqrt(1 - 2 * spread**2 * delta)) / spread**2
assert abs(delta_spread - spread_formula) < 0.01

# ---- Heating and cooling ramps, as equivalent time at the peak ----


def magnetization(temp):
    return 1 - (temp / T_curie)**1.5


def flank_time(falling):
    def relative_rate(temp):
        scale = (magnetization(temp) / magnetization(T))**2 if falling else 1
        return np.exp(-delta * (scale * T / temp - 1))
    return quad(relative_rate, T_room, T, epsabs=1e-10, limit=200)[0] / ramp


flank = flank_time(False)
flank_falling = flank_time(True)
flank_formula = T / (delta * ramp)
assert abs(flank / flank_formula - 1) < 0.08
assert flank_falling < flank
time_total = hold + 2 * flank

# ---- Combined requirement and translation to room temperature ----
delta_all = required(f_moment, time_total, spread, field_factor)
E_all = delta_all * kB_eV * T
growth = (magnetization(T_room) / magnetization(T))**2
delta_room_fixed = E / (kB_eV * T_room)
delta_room = delta_room_fixed * growth
delta_room_all = E_all * growth / (kB_eV * T_room)
assert delta_all > max(delta_field, delta_spread) > delta
T_tunnel = const.hbar * gamma * B_K / (2 * np.pi * const.k)
assert T_tunnel < 0.01 * T

print(f"attempt rate: {f0/1e9:.1f} GHz")
print(f"hold time: {hold:.0f} s")
print(f"allowed error fraction: {P:.0e}")
print(f"reflow temperature: {T:.2f} K")
print(f"thermal energy at reflow: {kB_eV*T:.5f} eV")
print(f"f0*t/P: {f0*hold/P:.2e}")
print(f"required barrier, formula: {delta:.3f} kT")
print(f"required barrier, rate equation: {delta_master:.3f} kT")
print(f"required barrier energy at reflow: {E:.3f} eV")
print(f"allowed escape rate: {P/hold:.3e} 1/s")
print(f"cost of a factor ten: {np.log(10):.3f} kT")
print(f"ten years at 85 C, required: {delta_10y:.2f} kT at {T_85:.2f} K")
print(f"ten years at 85 C, energy: {E_10y:.3f} eV")
print(f"anisotropy field at reflow (rough): {B_K:.2f} T")
print(f"damping (rough): {alpha:.3f}")
print(f"drift rate a: {drift_rate:.3e} 1/s")
print(f"moment prefactor, high-barrier formula: {f_high/1e9:.3f} GHz")
print(f"moment prefactor, quadrature: {f_moment/1e9:.3f} GHz")
print(f"shift from this prefactor: {np.log(f_moment/f0):+.2f} kT")
print(f"stray field (rough): {B_stray*1e3:.0f} mT")
print(f"barrier factor in stray field: {field_factor:.4f}")
print(f"required zero-field barrier with stray field: {delta_field:.2f} kT")
print(f"required mean barrier, {spread:.0%} spread: {delta_spread:.2f} kT")
print(f"same from Gaussian formula: {spread_formula:.2f} kT")
print(f"required mean barrier, {wide_spread:.0%} spread: {delta_wide:.2f} kT")
print(f"ramp rate (rough): {ramp:.1f} K/s")
print(f"equivalent time per ramp, formula: {flank_formula:.1f} s")
print(f"equivalent time per ramp, fixed barrier: {flank:.1f} s")
print(f"equivalent time per ramp, falling barrier: {flank_falling:.1f} s")
print(f"shift from two fixed-barrier ramps: {np.log(time_total/hold):.2f} kT")
print(f"shift if oven is {hot:.0f} K hot, fixed barrier: {delta*hot/T:.2f} kT")
print(f"shift for three reflows: {np.log(3):.2f} kT")
print(f"combined required mean barrier: {delta_all:.2f} kT")
print(f"combined barrier energy at reflow: {E_all:.3f} eV")
print(f"ordering temperature (rough): {T_curie:.0f} K")
print(f"relative magnetization at 300 K: {magnetization(T_room):.3f}")
print(f"relative magnetization at reflow: {magnetization(T):.3f}")
print(f"barrier ratio, 300 K to reflow: {growth:.3f}")
print(f"ideal case at 300 K, fixed barrier: {delta_room_fixed:.1f} kT")
print(f"ideal case at 300 K, falling barrier: {delta_room:.1f} kT")
print(f"ideal case at 300 K, falling barrier: {E*growth:.2f} eV")
print(f"combined case at 300 K, falling barrier: {delta_room_all:.1f} kT")
print(f"tunnelling temperature scale: {T_tunnel:.3f} K")
print("done: every assertion held")
```

Running it gives:

```
attempt rate: 1.0 GHz
hold time: 90 s
allowed error fraction: 1e-06
reflow temperature: 533.15 K
thermal energy at reflow: 0.04594 eV
f0*t/P: 9.00e+16
required barrier, formula: 39.039 kT
required barrier, rate equation: 39.039 kT
required barrier energy at reflow: 1.794 eV
allowed escape rate: 1.111e-08 1/s
cost of a factor ten: 2.303 kT
ten years at 85 C, required: 54.11 kT at 358.15 K
ten years at 85 C, energy: 1.670 eV
anisotropy field at reflow (rough): 0.30 T
damping (rough): 0.010
drift rate a: 5.282e+08 1/s
moment prefactor, high-barrier formula: 1.862 GHz
moment prefactor, quadrature: 1.813 GHz
shift from this prefactor: +0.60 kT
stray field (rough): 10 mT
barrier factor in stray field: 0.9344
required zero-field barrier with stray field: 41.78 kT
required mean barrier, 5% spread: 41.16 kT
same from Gaussian formula: 41.16 kT
required mean barrier, 10% spread: 51.56 kT
ramp rate (rough): 1.0 K/s
equivalent time per ramp, formula: 13.7 s
equivalent time per ramp, fixed barrier: 13.0 s
equivalent time per ramp, falling barrier: 5.3 s
shift from two fixed-barrier ramps: 0.25 kT
shift if oven is 5 K hot, fixed barrier: 0.37 kT
shift for three reflows: 1.10 kT
combined required mean barrier: 45.06 kT
combined barrier energy at reflow: 2.070 eV
ordering temperature (rough): 1100 K
relative magnetization at 300 K: 0.858
relative magnetization at reflow: 0.663
barrier ratio, 300 K to reflow: 1.675
ideal case at 300 K, fixed barrier: 69.4 kT
ideal case at 300 K, falling barrier: 116.2 kT
ideal case at 300 K, falling barrier: 3.00 eV
combined case at 300 K, falling barrier: 134.1 kT
tunnelling temperature scale: 0.064 K
done: every assertion held
```
